**Reverse yield of a capped metal film from stored interface dislocations**

The program tests the result $S_{\rm rev}=S_{\max}-2S_f=S_b-S_f$, where $S_{\max}$ is the peak mean film stress, $S_f$ the friction stress and $S_b$ the back stress of the stored dislocations, all referred to the film stress. It asserts that the dislocation fields leave the surface free of traction, that closed row sums agree with explicit sums, and that the numerical slip of an isolated plane agrees with the elliptic formula. It also asserts the mean-stress law by quadrature of the field. A separate load–unload calculation, in which each cell slips only when friction is exceeded, must find reverse yield within one load step of the formula, both above and below the threshold strain. For the example, a 1000 nm film with rough copper moduli and a 50 nm cap, the output gives a peak stress of 341 MPa and reverse yield at 150 MPa, still in tension. Without the cap, at the same strain, reverse yield falls to 62 MPa. The last lines size the effect of whole dislocations on an isolated plane and try two simple scalings of the back-stress stiffness $k$, neither of which is a reliable estimate. Scaling by the {111} shear modulus lowers $k$ by 36 %, whereas a full anisotropic solution raises it by about 6 %; reverse yield is then about 141 MPa, because the plane-strain modulus is lower. The substrate factor raises $k$ by 16 %, whereas solving for a silicon substrate under a very thick cap gives a rise of only 3 to 5 %, which puts reverse yield near 155 MPa.

## Check in Python

```python
# Early reverse yield of a capped (passivated) metal film.
# Result under test: after forward flow to mean film stress S_max, reverse
# glide starts at S_max - 2*S_f = S_b - S_f. S_f is the friction stress and
# S_b the back stress of dislocations stored at the interfaces, both referred
# to the film stress. Reverse yield is in tension only if S_b > S_f.
# Model: plane strain, equal isotropic moduli, parallel slip planes at angle
# PHI to the film, spacing w, thickness h, cap thickness t, free surface y=0,
# material at y<0. Units inside the program: MPa and nm.
# k_tot = (strain load - friction)/mean slip, on the slip plane;
# k = the same with the actual mean film stress in place of the strain load.
import numpy as np

MU, NU, BURGERS = 48000.0, 0.34, 0.256      # rough values for copper
PHI = np.arctan(np.sqrt(2.0))               # angle between {111} and (001)
H, W, CAP = 1000.0, 1000.0, 50.0
FRICTION, PEAK_STRAIN = 45.0, 0.004
M_PLANE = 2 * MU / (1 - NU)                 # plane-strain modulus
SCHMID = np.sin(PHI) * np.cos(PHI)


def lattice_sums(u, period):
    """Sums of 1/u, 1/u^2, 1/u^3 over a row; period None = one member."""
    if period is None:
        return 1 / u, 1 / u**2, 1 / u**3
    q = np.pi / period
    sn, cs = np.sin(q * u), np.cos(q * u)
    return q * cs / sn, (q / sn)**2, q**3 * cs / sn**3


def stress(field, core, period, surface):
    """Sxx+Syy and Syy-Sxx+2i*Sxy of edge dislocations of unit Burgers length."""
    amp = MU / (4 * np.pi * (1 - NU)) * (-1j * np.exp(1j * PHI))
    bar = np.conj(amp)
    c1, c2, _ = lattice_sums(field - core, period)
    pot = amp * c1
    dev = 2 * ((bar - amp) * c1 + 2j * (field.imag - core.imag) * amp * c2)
    if surface:
        i1, i2, i3 = lattice_sums(field - np.conj(core), period)
        y0 = core.imag
        p1 = -(amp * i1 + 2j * y0 * bar * i2)
        dp1 = amp * i2 + 4j * y0 * bar * i3
        pot = pot + p1
        dev = dev + 2 * (-2j * field.imag * dp1 - p1 - bar * i1)
    return 4 * np.real(pot), dev


def resolved(dev):
    return 0.5 * np.imag(dev * np.exp(2j * PHI))


def plane_points(n, h, cap):
    s = np.linspace(0, h / np.sin(PHI), n + 1)
    bottom = -1j * (cap + h)
    direction = np.exp(1j * PHI)
    return bottom + s * direction, bottom + 0.5 * (s[1:] + s[:-1]) * direction


def slip_matrix(n, h, period, cap):
    """Opposing stress at cell centres per unit slip; cap None = no surface."""
    edges, centres = plane_points(n, h, 0.0 if cap is None else cap)
    _, dev = stress(centres[:, None], edges[None, :], period, cap is not None)
    t = resolved(dev)
    return t[:, :-1] - t[:, 1:]


def total_stiffness(h, period, cap):
    """Load per mean slip, extrapolated in cell size."""
    c = [np.mean(np.linalg.solve(slip_matrix(n, h, period, cap), np.ones(n)))
         for n in (60, 120)]
    return 1 / (2 * c[1] - c[0])


def relaxation(period):
    return SCHMID * M_PLANE * np.cos(PHI) / period


# --- dislocation fields: free surface, and row sums against explicit sums
core = np.array(-300j + 40.0)
surf = np.linspace(-400, 450, 7) + 0j
total, dev = stress(surf, core, W, True)
scale = np.max(np.abs(total))
assert np.max(np.abs(total + dev)) < 1e-10 * scale
point = np.array(170.0 - 520j)
shifts = W * np.arange(-4000, 4001)
direct = np.sum(resolved(stress(point, core + shifts, None, True)[1]))
closed = resolved(stress(point, core, W, True)[1])
assert abs(direct - closed) < 2e-3 * abs(closed)

# --- isolated slip plane against the elliptic-slip formula
LENGTH = H / np.sin(PHI)
k_isolated = 4 * MU / (np.pi * (1 - NU) * LENGTH)
k_numeric = total_stiffness(H, None, None)
assert abs(k_numeric / k_isolated - 1) < 1e-3


def profile_error(n):
    """Largest deviation from the ellipse, as a fraction of the peak slip.
    Constant-slip cells err most at the ends, by an amount ~ n**(-1/2)."""
    profile = np.linalg.solve(slip_matrix(n, H, None, None), np.ones(n))
    s_mid = (np.arange(n) + 0.5) / n * LENGTH - LENGTH / 2
    ellipse = 2 * (1 - NU) / MU * np.sqrt(LENGTH**2 / 4 - s_mid**2)
    return np.max(np.abs(profile - ellipse)) / ellipse.max()


error_coarse, error_fine = profile_error(120), profile_error(480)
assert error_fine < 0.03
assert abs(error_fine / error_coarse - 0.5) < 0.05

# --- mean film stress from the field, by quadrature along the film
n_cells = 30
G = slip_matrix(n_cells, H, W, CAP)
slip = np.linalg.solve(G, np.ones(n_cells))
edges, centres = plane_points(n_cells, H, CAP)
strength = np.append(0, slip) - np.append(slip, 0)
x_line = np.arange(2000) * W / 2000
for height, expected in ((centres[10].imag, M_PLANE * np.cos(PHI) * slip[10] / W),
                         (-CAP / 2, 0.0)):
    tot, dv = stress((x_line + 1j * height)[:, None], edges[None, :], W, True)
    mean_sxx = np.mean((0.5 * (tot - np.real(dv))) @ strength)
    assert abs(mean_sxx - expected) < 1e-5 * M_PLANE * slip.max() / W

# --- stiffness for the example and its variants
k_tot = total_stiffness(H, W, CAP)
k = k_tot - relaxation(W)
k_tot_open = total_stiffness(H, W, 0.0)
k_open = k_tot_open - relaxation(W)
k_thick_cap = total_stiffness(H, W, None) - relaxation(W)
spacings = (500.0, 1000.0, 2000.0)
k_spacing = [total_stiffness(H, p, CAP) - relaxation(p) for p in spacings]
k_half = total_stiffness(H / 2, W, CAP) - relaxation(W)
assert min(k_spacing) > 0 and k_open > 0
assert k_open < k and k_half > k

load = SCHMID * M_PLANE * PEAK_STRAIN
mean_slip = (load - FRICTION) / k_tot
plastic_strain = mean_slip * np.cos(PHI) / W
s_f = FRICTION / SCHMID
s_b = k * mean_slip / SCHMID
s_max = M_PLANE * (PEAK_STRAIN - plastic_strain)
s_rev = s_b - s_f
assert abs(s_max - s_f - s_b) < 1e-6 * s_max
assert s_rev > 0
threshold = FRICTION * (1 + k_tot / k) / (SCHMID * M_PLANE)


# --- frictional load-unload calculation, without the reversal formula
def settle(matrix, old, applied):
    """Slip after a load step: each cell moves only if friction is exceeded."""
    new = old.copy()
    for _ in range(20000):
        biggest = 0.0
        for i in range(len(new)):
            gii = matrix[i, i]
            drive = applied - matrix[i] @ new + gii * (new[i] - old[i])
            move = np.copysign(max(abs(drive) - FRICTION, 0.0), drive) / gii
            change = move + old[i] - new[i]
            new[i] += change
            biggest = max(biggest, abs(change))
        if biggest < 1e-8:
            return new
    raise AssertionError("friction step did not converge")


def cycle(peak_load, step):
    d = np.zeros(n_cells)
    for applied in np.linspace(0, peak_load, 6)[1:]:
        d = settle(G, d, applied)
    peak_slip = d.mean()
    film = peak_film = peak_load - relaxation(W) * peak_slip
    applied, last_elastic = peak_load, None
    while True:
        applied -= step
        new = settle(G, d, applied)
        new_film = applied - relaxation(W) * new.mean()
        if last_elastic is None and new.mean() < peak_slip - 1e-5:
            last_elastic = film
        if last_elastic is not None and new_film < 0:
            part = -new_film / (film - new_film)
            left = new.mean() + part * (d.mean() - new.mean())
            return peak_film, last_elastic, peak_slip, left
        d, film = new, new_film


STEP = 4.0
peak_film, last_elastic, peak_slip, slip_left = cycle(load, STEP)
gap = last_elastic - (peak_film - 2 * FRICTION)
assert -0.05 < gap < STEP + 0.05
recovered_sim = 1 - slip_left / peak_slip
assert abs(recovered_sim - (1 - FRICTION / (peak_film - FRICTION))) < 2e-3
low_film, low_last, _, _ = cycle(0.7 * threshold * SCHMID * M_PLANE, STEP)
low_gap = low_last - (low_film - 2 * FRICTION)
assert -0.05 < low_gap < STEP + 0.05
assert low_film - 2 * FRICTION < 0

# --- whole dislocations: n pairs, outermost pair held at the interfaces
HALF = LENGTH / 2
LINE = MU * BURGERS / (2 * np.pi * (1 - NU))


def forces(s, drive):
    off = ~np.eye(len(s), dtype=bool)
    plus = s[:, None] + s[None, :]
    minus = np.where(off, s[:, None] - s[None, :], 1.0)
    f = 2 * drive - 1 / s - 2 * np.sum(off * (1 / plus - 1 / minus), axis=1)
    jac = 2 * off * (1 / plus**2 + 1 / minus**2)
    jac[np.diag_indices(len(s))] = 1 / s**2 + 2 * np.sum(
        off * (1 / plus**2 - 1 / minus**2), axis=1)
    return f, jac


def pile_up(n, drive):
    """Energy, positions (in half lengths) and force on the outermost pair."""
    s = np.sqrt(1 - (np.arange(n) / n)**2)
    for _ in range(200):
        f, jac = forces(s, drive)
        size = np.linalg.norm(f[1:])
        if size < 1e-8 * drive:
            break
        direction = np.linalg.solve(jac[1:, 1:], -f[1:])
        factor = 1.0
        while factor > 1e-8:
            trial = s.copy()
            trial[1:] += factor * direction
            if trial[-1] > 0 and np.all(np.diff(trial) < 0):
                if np.linalg.norm(forces(trial, drive)[0][1:]) < size:
                    break
            factor /= 2
        else:
            return np.inf, s, 0.0
        s = trial
    else:
        return np.inf, s, 0.0
    i, j = np.triu_indices(n, 1)
    energy = (np.sum(np.log(2 * s * HALF / BURGERS)) - 2 * drive * np.sum(s)
              + 2 * np.sum(np.log((s[i] + s[j]) / np.abs(s[i] - s[j]))))
    return energy, s, f[0]


same_slip_stress = k_isolated * mean_slip
drive = same_slip_stress * HALF / LINE
n_limit = int(1.3 * drive / np.pi) + 3
states = [pile_up(n, drive) for n in range(1, n_limit)]
best = int(np.argmin([st[0] for st in states]))
pairs, positions = best + 1, states[best][1]
discrete_slip = BURGERS * np.sum(positions)
lead_stress = states[best][2] * LINE / (2 * HALF)
virial = same_slip_stress * discrete_slip / BURGERS - pairs * LINE / LENGTH
assert np.isfinite(states[best][0])
assert abs(lead_stress / virial - 1) < 1e-5
assert abs(discrete_slip / mean_slip - 1) < 0.15


# --- sensitivity to the slip-band stiffness
def reverse_stress(stiffness):
    d = (load - FRICTION) / (relaxation(W) + stiffness)
    return (stiffness * d - FRICTION) / SCHMID


C11, C12, C44 = 168000.0, 121000.0, 75000.0     # rough values for copper
mu_plane = 3 * C44 * (C11 - C12) / (4 * C44 + C11 - C12)
MU_SUB = 66000.0                                # rough value for silicon
stiffer = 2 * MU_SUB / (MU_SUB + MU)
slip_open = (load - FRICTION) / k_tot_open
s_b_open = k_open * slip_open / SCHMID


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("shear modulus (rough, Cu)", MU / 1000, "GPa")
show("Poisson ratio (rough, Cu)", NU, "", 2)
show("Burgers vector length", BURGERS, "nm", 3)
show("film thickness h", H, "nm", 0)
show("slip-plane spacing w", W, "nm", 0)
show("cap thickness", CAP, "nm", 0)
show("slip-plane angle", np.degrees(PHI), "degrees", 2)
show("resolving factor m", SCHMID, "", 4)
show("slip-plane length L", LENGTH, "nm")
show("plane-strain modulus M", M_PLANE / 1000, "GPa")
show("friction stress on the plane", FRICTION, "MPa")
show("friction as film stress S_f", s_f, "MPa")
show("peak strain", 100 * PEAK_STRAIN, "%", 2)
show("strain load on the plane", load, "MPa")
show("k isolated, formula", k_isolated, "MPa/nm", 3)
show("k isolated, numerical", k_numeric, "MPa/nm", 3)
show("slip profile error, 120 cells", 100 * error_coarse, "% of peak", 2)
show("slip profile error, 480 cells", 100 * error_fine, "% of peak", 2)
show("k_tot, example", k_tot, "MPa/nm", 2)
show("mean-relaxation part of k_tot", relaxation(W), "MPa/nm", 2)
show("k, example", k, "MPa/nm", 2)
show("mean slip at peak", mean_slip, "nm", 3)
show("plastic strain at peak", 100 * plastic_strain, "%", 4)
show("back stress S_b", s_b, "MPa")
show("peak film stress S_max", s_max, "MPa")
show("reverse yield film stress S_rev", s_rev, "MPa")
show("threshold strain for reverse yield in tension", 100 * threshold, "%", 3)
show("slip recovered at zero film stress, formula", 100 * (1 - s_f / s_b), "%")
show("same, friction simulation (30 cells)", 100 * recovered_sim, "%")
show("simulation: peak film stress", peak_film / SCHMID, "MPa")
show("simulation: last elastic film stress", last_elastic / SCHMID, "MPa")
show("simulation: unloading step in film stress", STEP / SCHMID, "MPa")
show("low-strain run: peak strain", 70 * threshold, "%", 3)
show("low-strain run: peak film stress", low_film / SCHMID, "MPa")
show("low-strain run: last elastic film stress", low_last / SCHMID, "MPa")
show("no cap: k", k_open, "MPa/nm", 2)
show("no cap: back stress", s_b_open, "MPa")
show("no cap: peak film stress", s_f + s_b_open, "MPa")
show("no cap: reverse yield film stress", s_b_open - s_f, "MPa")
show("very thick cap: k", k_thick_cap, "MPa/nm", 2)
for p, value in zip(spacings, k_spacing):
    show(f"k at spacing {p:.0f} nm", value, "MPa/nm", 2)
show("half thickness: k", k_half, "MPa/nm", 2)
show("half thickness, same plastic strain: back stress",
     k_half * mean_slip / SCHMID, "MPa")
show("isolated plane, same slip: driving stress", same_slip_stress, "MPa")
show("whole dislocations: stored pairs", pairs, "", 0)
show("whole dislocations: mean slip", discrete_slip, "nm", 3)
show("whole dislocations: slip change from continuum",
     100 * (discrete_slip / mean_slip - 1), "%")
show("isolated plane: stress on leading dislocation", lead_stress / 1000, "GPa", 2)
show("mu/(2 pi), over twice the ideal shear strength of copper", MU / (2 * np.pi) / 1000, "GPa", 2)
show("anisotropy: {111} shear modulus (rough)", mu_plane / 1000, "GPa")
show("S_rev with k scaled down (anisotropy in fact raises k)",
     reverse_stress(k * mu_plane / MU), "MPa")
show("substrate shear modulus (rough, Si)", MU_SUB / 1000, "GPa")
show("stiffer substrate: factor on k (overestimate)", stiffer, "", 3)
show("stiffer substrate: S_rev with k scaled up (overestimate)",
     reverse_stress(k * stiffer), "MPa")
print("finished without a failed check")
```

Printed output:

```
shear modulus (rough, Cu): 48.0 GPa
Poisson ratio (rough, Cu): 0.34
Burgers vector length: 0.256 nm
film thickness h: 1000 nm
slip-plane spacing w: 1000 nm
cap thickness: 50 nm
slip-plane angle: 54.74 degrees
resolving factor m: 0.4714
slip-plane length L: 1224.7 nm
plane-strain modulus M: 145.5 GPa
friction stress on the plane: 45.0 MPa
friction as film stress S_f: 95.5 MPa
peak strain: 0.40 %
strain load on the plane: 274.3 MPa
k isolated, formula: 75.607 MPa/nm
k isolated, numerical: 75.607 MPa/nm
slip profile error, 120 cells: 3.28 % of peak
slip profile error, 480 cells: 1.64 % of peak
k_tot, example: 80.07 MPa/nm
mean-relaxation part of k_tot: 39.59 MPa/nm
k, example: 40.48 MPa/nm
mean slip at peak: 2.863 nm
plastic strain at peak: 0.1653 %
back stress S_b: 245.9 MPa
peak film stress S_max: 341.4 MPa
reverse yield film stress S_rev: 150.4 MPa
threshold strain for reverse yield in tension: 0.195 %
slip recovered at zero film stress, formula: 61.2 %
same, friction simulation (30 cells): 59.6 %
simulation: peak film stress: 332.0 MPa
simulation: last elastic film stress: 145.3 MPa
simulation: unloading step in film stress: 8.5 MPa
low-strain run: peak strain: 0.137 %
low-strain run: peak film stress: 145.8 MPa
low-strain run: last elastic film stress: -40.9 MPa
no cap: k: 19.03 MPa/nm
no cap: back stress: 157.9 MPa
no cap: peak film stress: 253.3 MPa
no cap: reverse yield film stress: 62.4 MPa
very thick cap: k: 51.44 MPa/nm
k at spacing 500 nm: 33.83 MPa/nm
k at spacing 1000 nm: 40.48 MPa/nm
k at spacing 2000 nm: 45.30 MPa/nm
half thickness: k: 97.54 MPa/nm
half thickness, same plastic strain: back stress: 592.5 MPa
isolated plane, same slip: driving stress: 216.5 MPa
whole dislocations: stored pairs: 13
whole dislocations: mean slip: 2.770 nm
whole dislocations: slip change from continuum: -3.3 %
isolated plane: stress on leading dislocation: 2.31 GPa
mu/(2 pi), over twice the ideal shear strength of copper: 7.64 GPa
anisotropy: {111} shear modulus (rough): 30.5 GPa
S_rev with k scaled down (anisotropy in fact raises k): 96.0 MPa
substrate shear modulus (rough, Si): 66.0 GPa
stiffer substrate: factor on k (overestimate): 1.158
stiffer substrate: S_rev with k scaled up (overestimate): 168.2 MPa
finished without a failed check
```
